# The longitudinal Bloch-Grüneisen temperature of a GaAs electron layer

## Problem

Electrons at a GaAs interface form a layer of density $n=3\times10^{11}\ \mathrm{cm^{-2}}$. One subband is occupied, with an isotropic parabolic dispersion and spin degeneracy 2. The longitudinal sound speed is taken as $v=5.2$ km/s in all directions. The longitudinal Bloch-Grüneisen temperature is defined by

$$k_BT_{BG}=2\hbar v k_F ,$$

where $k_F$ is the Fermi wavevector.

(a) Calculate $k_F$ and $T_{BG}$, and justify the factor $2k_F$.

(b) For deformation-potential scattering by bulk phonons, find the momentum relaxation rate well above and well below $T_{BG}$. Where do the two laws cross?

(c) How far do the neglected effects move the temperature and the rate?

Take as model inputs $m=0.067\,m_e$, mass density $\rho=5.32\ \mathrm{g/cm^3}$, deformation potential $D=7.0$ eV and relative permittivity 12.9. The envelope normal to the layer satisfies $\psi^2(z)=\tfrac12b^3z^2e^{-bz}$ for $z>0$, with the round value $b=0.25\ \mathrm{nm^{-1}}$. Its mean distance from the interface is $3/b=12$ nm.

## Solution

### (a) The wavevector and the temperature

In a periodic area $A$, each allowed wavevector occupies $(2\pi)^2/A$. The filled Fermi disc has area $\pi k_F^2$, and each point holds two electrons. Hence

$$n=\frac{2\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.$$

The mass has dropped out. With $n=3\times10^{-3}\ \mathrm{nm^{-2}}$,

$$k_F=\sqrt{0.01885}\ \mathrm{nm^{-1}}=0.1373\ \mathrm{nm^{-1}},\qquad 2k_F=0.2746\ \mathrm{nm^{-1}}.$$

Now let an electron on the Fermi circle absorb (upper sign) or emit (lower sign) a phonon travelling in the plane. Let $\mathbf q$ be the wavevector gained by the electron and $\beta$ its angle to the initial wavevector. Energy conservation reads

$$\frac{\hbar^2}{2m}\left(k_F^2+2k_Fq\cos\beta+q^2\right)=\frac{\hbar^2k_F^2}{2m}\pm\hbar vq .$$

Cancel the initial energy and divide by $\hbar^2q/2m$:

$$q=2k_F(-\cos\beta\pm s),\qquad s=\frac{mv}{\hbar k_F}.$$

The largest transfer occurs at $\cos\beta=-1$, which is backscattering:

$$q_{\max}=2k_F(1\pm s).$$

Here $s=0.0219$, so the phonon energy changes the limit by 2.2% of $2k_F$. Neglecting this shift is the quasi-elastic approximation, and it gives the factor in the definition.

With $\hbar=0.6582$ meV ps and $v=5.2$ nm/ps, the phonon energy is

$$\hbar v(2k_F)=0.6582\times5.2\times0.2746\ \mathrm{meV}=0.940\ \mathrm{meV}.$$

Dividing by $k_B=0.08617$ meV/K gives

$$\boxed{T_{BG}=10.9\ \mathrm K}.$$

At fixed sound speed $T_{BG}\propto\sqrt n$, so a small fractional error in density produces half that fractional error in temperature.

### (b) What this temperature does to the scattering rate

**Thermal average.** Let the electrons drift with a small velocity $u$ along the unit vector $\hat{\mathbf u}$. We assume a displaced Fermi distribution,

$$f_{\mathbf k}=f+f(1-f)\frac{\hbar u\,\mathbf k\cdot\hat{\mathbf u}}{k_BT},$$

where $f$ is the equilibrium function. Let $R_{\mathbf k\mathbf k'}$ be the equilibrium flow from $\mathbf k$ to $\mathbf k'$. Detailed balance makes it equal to the reverse flow. To first order in $u$, the net flow is $R_{\mathbf k\mathbf k'}\hbar u(\mathbf k-\mathbf k')\cdot\hat{\mathbf u}/k_BT$. Each pair loses momentum $\hbar(\mathbf k-\mathbf k')\cdot\hat{\mathbf u}$, and the double sum counts each pair twice, so

$$\frac{dP}{dt}=-\frac{u}{2k_BT}\sum_{\mathbf k\mathbf k'}R_{\mathbf k\mathbf k'}\left[\hbar(\mathbf k-\mathbf k')\cdot\hat{\mathbf u}\right]^2 .$$

For scattering through angle $\theta$ on the Fermi circle, the in-plane transfer is $Q=2k_F\sin(\theta/2)$. Averaging over the direction of $\mathbf k$ replaces the squared bracket by $\hbar^2Q^2/2=\hbar^2k_F^2(1-\cos\theta)$. The sum over $\mathbf k$ and spin becomes $A(m/\pi\hbar^2)\int dE$, while $P=Anmu=Amuk_F^2/2\pi$. The prefactors cancel in $1/\tau=-(dP/dt)/P$, leaving the transition rate weighted by $1-\cos\theta$ and by $\int dE\,f(1-f')/k_BT$.

For absorption of energy $w=\hbar vq$, use

$$f(E)[1-f(E+w)]=\frac{f(E)-f(E+w)}{1-e^{-w/k_BT}} .$$

The numerator integrates to $w$. With $x=w/k_BT$ and $N=1/(e^x-1)$, the integral is $w(N+1)$. Replacing $w$ by $-w$ gives $wN$ for emission. Absorption carries the phonon factor $N$ and emission carries $N+1$, so their sum is

$$\frac{N\,w(N+1)+(N+1)\,wN}{k_BT}=2xN(N+1)=\frac{x}{2\sinh^2(x/2)} .$$

This weight is small for $x\gg1$: few such phonons are present, and the filled Fermi sea blocks their emission.

**Golden rule.** A phonon in volume $V$ has displacement amplitude $\sqrt{\hbar/(2\rho Vvq)}$. Its dilation is $q$ times this, so the squared matrix element is $D^2\hbar q/(2\rho Vv)$, apart from the envelope factor

$$F(q_z)=\int_0^\infty\frac{b^3z^2}{2}e^{-(b-iq_z)z}dz=\frac{b^3}{(b-iq_z)^3},\qquad |F|^2=\left(1+\frac{q_z^2}{b^2}\right)^{-3}.$$

The layer conserves in-plane momentum but not $q_z$. Scattering preserves spin, so the density of final states is $m/(2\pi\hbar^2)$ per area. Multiplying it by $2\pi/\hbar$ and the matrix element gives

$$\frac1\tau=\frac{mD^2}{2\rho v\hbar^2}\int_0^{2\pi}\frac{d\theta}{2\pi}(1-\cos\theta)\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}|F|^2\,q\,2xN(N+1),$$

with $q^2=Q^2+q_z^2$.

**High temperature.** For small $x$ the thermal weight is $(2/x)(1-x^2/12+\cdots)$. In the leading term, $q(2/x)=2k_BT/\hbar v$ no longer depends on $q$. The angular integral is 1. Since $\int_{-\infty}^{\infty}(1+y^2)^{-3}dy=3\pi/8$, the $q_z$ integral of $|F|^2/2\pi$ is $3b/16$. Therefore

$$\frac1{\tau_H}=\frac{3bmD^2k_BT}{16\hbar^3\rho v^2}.$$

The first correction needs the mean of $q^2$ under the same weights. Since $Q^2=2k_F^2(1-\cos\theta)$ and the angular average of $(1-\cos\theta)^2$ is $3/2$, the mean of $Q^2$ is $3k_F^2$. The mean of $q_z^2$ is

$$b^2\frac{\int y^2(1+y^2)^{-3}dy}{\int(1+y^2)^{-3}dy}=b^2\frac{\pi/8}{3\pi/8}=\frac{b^2}{3}.$$

Thus

$$\frac1\tau\simeq\frac1{\tau_H}\left[1-\frac1{12}\left(\frac{\hbar v}{k_BT}\right)^2\left(3k_F^2+\frac{b^2}{3}\right)\right].$$

At $5T_{BG}$ this predicts a reduction of 0.342%, while numerical quadrature of the full double integral gives 0.341%. Both numbers keep the electrons on the Fermi circle, so they test the expansion and not the effect of thermal smearing at that temperature.

**Low temperature.** Only phonons with $q\sim k_BT/\hbar v$ contribute. When these are much smaller than both $k_F$ and $b$, scattering is through small angles and $|F|^2\to1$. Then $Q\simeq k_F|\theta|$ and $1-\cos\theta\simeq Q^2/2k_F^2$. Positive and negative angles both count:

$$\int\frac{d\theta}{2\pi}(1-\cos\theta)\longrightarrow\frac1{2\pi k_F^3}\int_0^\infty Q^2dQ .$$

Set $Q=q\cos\alpha$, $q_z=q\sin\alpha$, with $-\pi/2<\alpha<\pi/2$ and area element $q\,dq\,d\alpha$. The powers of $q$ combine to $Q^2q\,(q\,dq)=q^4\cos^2\alpha\,dq$, and $\int\cos^2\alpha\,d\alpha=\pi/2$. The remaining integral is

$$\int_0^\infty q^4\,2xN(N+1)dq=2\left(\frac{k_BT}{\hbar v}\right)^5\int_0^\infty\frac{x^5e^x}{(e^x-1)^2}dx .$$

Integration by parts turns the last factor into $5\int x^4/(e^x-1)dx=5\cdot4!\,\zeta(5)=120\zeta(5)$, where $\zeta$ is the Riemann zeta function. Collecting factors, including $1/2\pi$ from $dq_z$,

$$\frac1{2\pi k_F^3}\cdot\frac1{2\pi}\cdot\frac\pi2\cdot240\zeta(5)=\frac{30\zeta(5)}{\pi k_F^3},$$

and hence

$$\frac1{\tau_L}=\frac{15\zeta(5)mD^2}{\pi\rho v\hbar^2k_F^3}\left(\frac{k_BT}{\hbar v}\right)^5 .$$

Of the five powers of temperature, two come from the small momentum loss, two from the range of $Q$ and $q_z$, and one from the coupling.

**Crossing.** Put $k_BT/\hbar v=2k_Ft$, where $t=T/T_{BG}$. Apart from the common factor $mD^2/(\rho v\hbar^2)$, the low law is $480\zeta(5)k_F^2t^5/\pi$ and the high law is $3bk_Ft/8$. Equating them gives

$$t_\times=\left[\frac{\pi b}{1280\,\zeta(5)k_F}\right]^{1/4}=0.256,\qquad T_\times=2.79\ \mathrm K.$$

The crossing therefore lies near $T_{BG}/4$ in this example. Quadrature shows how gradual the change is. The local power is $d\ln(1/\tau)/d\ln T$:

| Temperature (K) | Local power |
|---:|---:|
| 1.00 | 5.02 |
| 2.79 | 2.70 |
| 10.91 | 1.16 |
| 43.63 | 1.01 |

At $T_{BG}$ the rate is $2.96\ \mathrm{ns^{-1}}$, against $3.21\ \mathrm{ns^{-1}}$ from the linear law. It is 8.0% below that law. Thus $T_{BG}$ marks where the linear law begins to fail visibly, not a sudden transition.

The value 5.02 at 1 K does not mean that the low-temperature limit has been reached. Two finite-wavevector effects oppose each other. The exact angular measure contains $1/\sqrt{1-Q^2/4k_F^2}$, which favours large $Q$, while $|F|^2$ suppresses large $q_z$. A local power near 5 therefore does not by itself show that either effect is negligible.

These rates rest on the displaced Fermi distribution, which is appropriate when electron-electron or impurity scattering fixes the shape of the drifting distribution. If phonons acted strictly alone, it would give only a lower bound on the mobility. Letting the drift term depend on energy raises the mobility by about 0.5% at $T_{BG}$, but by roughly 30% near $T_\times$.

The mobility at $T_{BG}$ from this mechanism alone follows from $\tau=1/(2.956\ \mathrm{ns^{-1}})=0.338$ ns:

$$\mu=\frac{e\tau}{m}=8.9\times10^6\ \mathrm{cm^2/Vs}.$$

### (c) What the model leaves out

**Elastic anisotropy.** Take as model inputs the elastic constants $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa. For a (001) layer, the longitudinal speeds along two symmetry directions are

$$v_{[100]}=\sqrt{\frac{C_{11}}\rho}=4.73\ \mathrm{km/s},\qquad
v_{[110]}=\sqrt{\frac{C_{11}+C_{12}+2C_{44}}{2\rho}}=5.23\ \mathrm{km/s}.$$

They give 9.9 K and 11.0 K. Diagonalizing the elastic wave equation for directions around the plane and averaging the fastest speed gives 5.00 km/s, or 10.5 K. The result near 11 K therefore suits the chosen isotropic speed or the [110] direction. A single temperature for the whole plane is uncertain by about half a kelvin. Phonons leaving the plane can be faster still: 5.39 km/s along [111], or 11.3 K. The rate is more sensitive than the temperature. With the full cubic elastic tensor and the dilation of all three branches, the deformation rate rises by about 6% at $T_{BG}$ and by about 45% at 1 K, where the low law varies as $v^{-6}$.

**Normal wavevector.** A bulk phonon with $Q=2k_F$ can also have $q_z\ne0$. For $q_z=b$, its energy divided by $k_B$ is

$$T_{BG}\sqrt{1+\left(\frac b{2k_F}\right)^2}=14.7\ \mathrm K.$$

This does not change the definition of $T_{BG}$, but it means that phonons with the same $Q$ have a range of energies. The rate calculation includes it.

**Degeneracy and other subbands.** The Fermi energy is $\hbar^2k_F^2/2m=10.7$ meV, so $k_BT_{BG}/E_F=0.088$. An electron $k_BT_{BG}$ above the Fermi energy has a wavevector 4.3% above $k_F$. This wavevector shift is larger than the 2.2% due to the phonon energy. Neither percentage is itself a correction to the rate, because shifts of both signs occur and largely cancel.

To estimate the subband spacing, replace the confining potential by a triangular well with the mean field $en/2\varepsilon$, where $\varepsilon$ is the permittivity, and neglect depletion charge. Its levels are $(\hbar^2\mathcal F^2/2m)^{1/3}a_j$, where $\mathcal F=e^2n/2\varepsilon$ and $-a_j$ are the zeros of the Airy function. The first two levels differ by 23.8 meV, which exceeds $E_F$. This does not establish single occupation, because the field of a triangular well never weakens, whereas the layer's own field dies out beyond the electrons. Without depletion charge, the potential energy levels off at $3e^2n/\varepsilon b=50.5$ meV. In the given envelope the mean potential energy is $33e^2n/16\varepsilon b=34.7$ meV and the mean kinetic energy is $\hbar^2b^2/8m=8.9$ meV. In this purely electrostatic estimate only about 7 meV remains for a second bound level, less than $E_F$. Exchange and correlation deepen the well: a self-consistent local-density calculation with a hard wall gives a spacing of about 10 meV, just below $E_F$, so the case is marginal. Single occupation is therefore an input of the model, secured in practice by additional confinement such as that from depletion charge.

**Lattice dispersion.** Model the crystal along [100] as a chain of rigid Ga-As double planes repeating at $d=0.565/2$ nm. The phase velocity is reduced by the factor $\sin(qd/2)/(qd/2)$. At $q=2k_F$ the reduction is 0.025%. Resolving the separate Ga and As planes, half as far apart and joined by equal springs, lowers it to 0.006%. Either value is negligible here.

**Screening.** The layer's density of states is $m/\pi\hbar^2$, and the Coulomb interaction in a thin layer is $e^2/2\varepsilon Q$. Their product gives the static dielectric function $1+q_s/Q$, with

$$q_s=\frac{me^2}{2\pi\varepsilon\hbar^2}=0.196\ \mathrm{nm^{-1}}.$$

The integrand acquires the factor $[Q/(Q+q_s)]^2$. At low temperature this tends to $Q^2/q_s^2$ and raises the power from 5 to 7. At 1 K the calculated power is 6.16, still short of that limit. At $T_{BG}$ screening reduces the deformation rate to 0.29 of its bare value, but the local power is 1.17, almost unchanged. The thin-layer interaction overstates screening because a finite envelope weakens the Coulomb interaction. The difference is large here: averaging the interaction over the given envelope changes the factor at $T_{BG}$ from 0.29 to about 0.6.

**Piezoelectric scattering.** GaAs lacks inversion symmetry, so shear strain produces an electric potential. For displacement $\mathbf u$ and phonon direction $\hat{\mathbf n}$, setting the divergence of the electric displacement to zero gives

$$\phi=\frac{2e_{14}}{\varepsilon}(n_yn_zu_x+n_xn_zu_y+n_xn_yu_z).$$

We take the rough value $e_{14}=0.16\ \mathrm{C/m^2}$. The electron's potential energy $-e\phi$ replaces the deformation energy in the golden rule. For unit displacement, the squared geometric factor (including the 2) averaged over directions in the plane is

$$G_l=\frac{9q_z^2Q^4}{2q^6},\qquad
G_t=\frac{8q_z^4Q^2+Q^6}{2q^6},$$

for the longitudinal branch and the sum of the two transverse branches. The longitudinal deformation and piezoelectric amplitudes differ in phase by $90^\circ$, so their squared magnitudes add.

With a rough transverse speed of 3.0 km/s, the transverse temperature scale is 6.3 K. Without screening, the total piezoelectric rate is 1.29 times the deformation rate at $T_{BG}$ and 16 times it at 1 K. The bare mobility limited by both mechanisms at $T_{BG}$ is therefore

$$\frac{8.88\times10^6}{1+1.29}\ \mathrm{cm^2/Vs}=3.9\times10^6\ \mathrm{cm^2/Vs}.$$

**Comparison with a real layer.** The estimate of $T_{BG}$ is robust because it needs only density and sound speed; anisotropy is its largest correction among those calculated here. The mobility is much less certain. It varies as $D^{-2}$ when deformation scattering acts alone, and screening and piezoelectric coupling each change it by a factor of order two. Real layers also contain impurities and rough interfaces, whose scattering can hide the phonon contribution at low temperature. Phonon drag, dynamic screening and optical phonons are absent too, so the linear law should not be extended to room temperature as a prediction of total mobility.
